# A Förster radius from diffusion-limited quenching

**Student:** These readings are made up for the exercise and rounded like data. They stand for an experiment in which naphthalene, the donor, is excited by a pulse at $t=0$ and passes its energy to anthracene, the acceptor, in a low-viscosity solvent. Each is the decay rate $\lambda=-d\ln P/dt$ of the excited-donor population $P$, read at $t=$ 150 ns for an acceptor concentration $c$.

| $c$ (mmol/L) | $\lambda$ (μs⁻¹) |
|---|---|
| 0 | 10.1 |
| 0.5 | 14.7 |
| 1.0 | 19.8 |
| 1.5 | 24.4 |
| 2.0 | 29.4 |

Each rate has an independent standard error $\sigma=$ 0.2 μs⁻¹, and the concentrations are taken as error-free. A separate made-up reading gives the sum of the two diffusion coefficients, $D=$ 2.0 ± 0.1 nm²/ns. I am to find the strength of the transfer. But how can a straight line tell me about a distance law?

**Lecturer:** The distance law is a premise, so what we infer belongs to the model. A donor decays by itself at the rate $1/\tau_0$ and transfers irreversibly to an acceptor at distance $r$ at the orientation-averaged rate $C/r^6$. The Förster radius $R_0$ is defined by $C=R_0^6/\tau_0$. The molecules are points with no forces between them. The acceptors start at random positions with number density $n=N_Ac$, and each donor–acceptor separation diffuses independently with coefficient $D$.

Let $p(r,t)$ be the probability that a pair starting at separation $r$ has not transferred by time $t$, with the donor's own decay left aside. It obeys

$$\frac{\partial p}{\partial t}=D\nabla^2p-\frac{C}{r^6}\,p,\qquad p(r,0)=1 .$$

Multiplying the survival probabilities of independent acceptors in a large volume gives $P\propto\exp[-t/\tau_0-n\int(1-p)\,d^3r]$. Hence

$$\lambda=\frac1{\tau_0}+nk(t),\qquad k(t)=\int\frac{C}{r^6}\,p\,d^3r .$$

**Student:** That integral looks divergent at the origin, and point molecules have no collision radius to cut it off.

**Lecturer:** The transfer empties the neighbourhood of the origin and so makes its own radius. At long times $p$ approaches the steady solution of $D\nabla^2p=Cp/r^6$. Put

$$b=(C/D)^{1/4},\qquad z=\frac{b^2}{2r^2}.$$

The equation becomes $p_{zz}+p_z/(2z)=p$, and $p=z^{1/4}f(z)$ turns it into the modified Bessel equation of order $1/4$. The solutions that tend to 1 far away are

$$p=\Gamma(3/4)\,(z/2)^{1/4}\left[I_{-1/4}(z)-B\,I_{1/4}(z)\right].$$

Both Bessel functions grow exponentially as $r\to0$, so a bounded $p$ requires $B=1$. The bracket is then $(\sqrt2/\pi)K_{1/4}(z)$, which vanishes exponentially and makes your integral converge.

At large $r$, use $I_\nu(z)\simeq(z/2)^\nu/\Gamma(1+\nu)$ and $(z/2)^{1/2}=b/(2r)$:

$$p\simeq1-\frac{B\rho}{r},\qquad \rho=g\left(\frac CD\right)^{1/4},\qquad g=\frac{\Gamma(3/4)}{2\,\Gamma(5/4)} .$$

Here $\rho$ is the trapping length and $g=$ 0.676. The steady equation makes $k$ the integral of $D\nabla^2p$, which Gauss's theorem converts to the flux through a distant sphere. With $B=1$,

$$k=4\pi D\rho=4\pi g\,C^{1/4}D^{3/4},$$

where $4\pi g=$ 8.49. The product $nk$ is the Yokota–Tanimoto long-time quenching rate.

**Student:** An absorbing sphere of radius $\rho$ has $p=1-\rho/r$ too. It would give the same line without any dipoles.

**Lecturer:** At a single value of $D$ it would, so your table does not test the distance law. Halving $D$ at fixed $C$ would test it: our $k$ is multiplied by $2^{-3/4}=$ 0.595, and that of a fixed sphere by $1/2$. The slope fixes the combination $CD^3$, which is why you need the separate reading of $D$.

Take your rates as long-time values for now, and fit $\lambda=\lambda_0+mc$, with $\lambda_0=1/\tau_0$ and $m=N_Ak$.

**Student:** With bars for means over the five points and $S=\sum_i(c_i-\bar c)^2$, least squares gives

$$m=\frac1S\sum_i(c_i-\bar c)\lambda_i,\qquad \lambda_0=\bar\lambda-m\bar c .$$

I get $m=$ 9.66 L mmol⁻¹ μs⁻¹ and $\lambda_0=$ 10.02 μs⁻¹, with $\chi^2=$ 1.5 for three degrees of freedom. Then I invert:

$$\rho=\frac{m}{4\pi N_AD},\qquad C=D\left(\frac\rho g\right)^4,\qquad R_0=\left(\frac{C}{\lambda_0}\right)^{1/6}.$$

But that fourth power magnifies every error. Why should I trust the result?

**Lecturer:** Carry the errors through. Both $m$ and $\bar\lambda$ are linear in the readings, and they are uncorrelated because $\sum_i(c_i-\bar c)=0$. Therefore

$$\sigma_m^2=\frac{\sigma^2}{S},\qquad \sigma_{\lambda_0}^2=\sigma^2\left(\frac15+\frac{\bar c^{\,2}}{S}\right),\qquad \operatorname{cov}(m,\lambda_0)=-\frac{\sigma^2\bar c}{S}.$$

The relative errors are 1.3 % for $m$, 1.5 % for $\lambda_0$ and hence for $\tau_0$, and 5.0 % for $D$, whose error is independent of the others.

Now $\rho\propto m/D$, $C\propto m^4D^{-3}$ and $R_0\propto m^{2/3}D^{-1/2}\lambda_0^{-1/6}$. To first order in the errors, take the logarithmic differentials, square them and average:

$$\left(\frac{\sigma_\rho}{\rho}\right)^2=\frac{\sigma_m^2}{m^2}+\frac{\sigma_D^2}{D^2},\qquad \left(\frac{\sigma_C}{C}\right)^2=16\,\frac{\sigma_m^2}{m^2}+9\,\frac{\sigma_D^2}{D^2},$$

$$\left(\frac{\sigma_{R_0}}{R_0}\right)^2=\frac49\frac{\sigma_m^2}{m^2}+\frac14\frac{\sigma_D^2}{D^2}+\frac1{36}\frac{\sigma_{\lambda_0}^2}{\lambda_0^2}-\frac29\frac{\operatorname{cov}(m,\lambda_0)}{m\lambda_0}.$$

The last term adds to the variance: a slope that is too high tends to come with an intercept that is too low, and both raise $R_0$.

| Parameter | Inferred value | Relative error |
|---|---|---|
| $\tau_0$ | 99.8 ± 1.5 ns | 1.5 % |
| $\rho$ | 0.638 ± 0.033 nm | 5.2 % |
| $C$ | 1.59 ± 0.25 nm⁶/ns | 16 % |
| $R_0$ | 2.33 ± 0.06 nm | 2.7 % |

You are right about $C$, but the sixth root more than undoes the fourth power for $R_0$. The reading of $D$ supplies 84 % of the variance of $R_0$. Even error-free decay rates would leave a relative error of 2.5 %.

**Student:** You still assumed that my reading time counts as long. What if the steady state has not been reached?

**Lecturer:** Then we need the leading correction for $Dt\gg\rho^2$. For $r\ll\sqrt{Dt}$ the profile has the steady shape with a slowly changing amplitude. For $r\gg b$ we drop the sink, and the freely diffusing solution that starts at 1 and matches that shape is

$$p=1-\frac\rho r\operatorname{erfc}\frac{r-\rho}{2\sqrt{Dt}} .$$

Where the two regions overlap, expanding the error function gives $p\simeq(1-\rho/r)(1+\rho/\sqrt{\pi Dt})$. The transfer rate carries the same amplitude:

$$k(t)\simeq4\pi D\rho\left(1+\frac{\rho}{\sqrt{\pi Dt}}\right).$$

At your reading time the added term is 2.1 %. It changes the slope and leaves the line straight, so $\chi^2$ cannot reveal it. Setting $k(t)=m/N_A$ and solving the quadratic for $\rho$ gives $R_0=$ 2.30 nm, lower than before by less than one standard error.

**Student:** And the point molecules? The trapping length came out below a nanometre, so why should I ignore their size?

**Lecturer:** Give the model an assumed contact distance $a=$ 0.5 nm, and return to the steady state. The boundary condition at $z_a=b^2/(2a^2)$ now fixes $B$, and the distant flux gives $k=4\pi D\rho B$. If every contact quenches the donor, $p(a)=0$. If contact merely reflects the pair, $dp/dr=0$ there. With the derivative rules $(z^{1/4}I_{-1/4})'=z^{1/4}I_{3/4}$ and $(z^{1/4}I_{1/4})'=z^{1/4}I_{-3/4}$, these conditions give

$$B_{\rm abs}=\frac{I_{-1/4}(z_a)}{I_{1/4}(z_a)},\qquad B_{\rm refl}=\frac{I_{3/4}(z_a)}{I_{-3/4}(z_a)} .$$

Both tend to 1 for large $z_a$, but our fitted $b$ gives $z_a=$ 1.8. So solve $4\pi Dg\,bB=m/N_A$ for $b$ again and use $R_0=(Db^4/\lambda_0)^{1/6}$. Absorbing contact gives 2.25 nm and reflecting contact gives 2.38 nm. Each shift is about one standard error.

**Student:** So I report $R_0=$ 2.33 ± 0.06 nm for the point model in its long-time limit, and list the time and contact shifts separately?

**Lecturer:** Yes. The error bar carries the scatter of the data, while the shifts measure the premises $Dt\gg\rho^2$ and $b^2\gg2a^2$. All these versions of the model reproduce the same slope, so more concentrations at the same $D$ and the same reading time cannot decide between them.